# Diffusion to a Disc in an Inert Mask: The 1/R Growth Law

## Growth in an isolated circular opening

A bare wafer fed by diffusion through a still gas layer of thickness \(\delta\) grows at the rate \(\Omega Dc/\delta\), if its surface captures every precursor molecule that arrives. Here \(D\) is the diffusivity, \(c\) the supplied concentration and \(\Omega\) the solid volume added per molecule. Suppose this rate is used for one circular opening of radius 200 µm in an otherwise inert mask, below a layer 5 mm thick. The prediction is then too low by a factor of about thirty, and it misses the dependence on radius. The opening draws gas from the sides as well as from above, so the length that sets its concentration gradient is its own radius and not \(\delta\).

### The boundary-value problem

Let the opening be a flat disc \(\rho<R\) in the plane \(z=0\), with gas in \(z>0\). The gas is still, \(D\) is uniform, and the precursor is dilute. Its concentration \(n\) tends to \(c\) far away. The disc holds \(n=0\), and the mask passes no flux. If the growing surface has a nonzero equilibrium concentration, \(n\) and \(c\) denote the excess over it. The problem is classical: it contains neither \(\hbar\) nor the electron charge or mass, so its formulas read the same in atomic units as in any other consistent units.

In terms of the depletion \(u=c-n\), the steady problem is

\[
\nabla^2u=0,\quad u=c\ \text{on the disc},\quad \partial_z u=0\ \text{on the mask},\quad u\to0\ \text{far away}. \tag{1}
\]

The boundary condition changes type at the rim. A superposition of point-source fields with imaginary heights meets both conditions:

\[
u=\frac{c}{\pi}\int_{-R}^{R}f(z+is)\,ds,\qquad f(\zeta)=\frac{1}{\sqrt{\rho^2+\zeta^2}}. \tag{2}
\]

The function \(1/\sqrt{\rho^2+(z+a)^2}\) satisfies Laplace's equation for real \(a\). The differentiation that shows this is algebraic, so it holds for \(a=is\) too, provided the root is smooth. The quantity under the root is \(\rho^2+z^2-s^2+2izs\). For \(z>0\) it is real only at \(s=0\), where it is positive, so the root with positive real part never meets its branch cut. The values at \(s\) and \(-s\) are complex conjugates, which makes \(u\) real.

Now let \(z\to0^+\). For \(|s|<\rho\), \(f=1/\sqrt{\rho^2-s^2}\). For \(|s|>\rho\), the root tends to \(i\,\mathrm{sgn}(s)\sqrt{s^2-\rho^2}\), so \(f\) is odd in \(s\) and that part of the integral cancels. On the disc this leaves

\[
u=\frac{c}{\pi}\int_{-\rho}^{\rho}\frac{ds}{\sqrt{\rho^2-s^2}}=\frac{c}{\pi}\,\pi=c, \tag{3}
\]

as required.

### Closed form and uniqueness

Since \(ds=d\zeta/i\) and \(f\) is the derivative of \(\operatorname{arsinh}(\zeta/\rho)\), the integral in (2) equals \(2b\), where

\[
\frac{z+iR}{\rho}=\sinh(a+ib),\qquad z=\rho\sinh a\cos b,\quad R=\rho\cosh a\sin b .
\]

To find \(b\), consider the distances \(d_\pm=\sqrt{(\rho\pm R)^2+z^2}\) to the farthest and nearest points of the rim. Using \(\sinh^2a\cos^2b=(\cosh^2a-1)(1-\sin^2b)\),

\[
\begin{aligned}
\frac{d_\pm^2}{\rho^2}&=(\cosh a\sin b\pm1)^2+\sinh^2a\cos^2b\\
&=\cosh^2a+\sin^2b\pm2\cosh a\sin b=(\cosh a\pm\sin b)^2 .
\end{aligned}
\]

Hence \(d_++d_-=2\rho\cosh a=2R/\sin b\), and

\[
u=\frac{2c}{\pi}\arcsin\frac{2R}{d_++d_-}. \tag{4}
\]

This is continuous everywhere, including the rim.

Suppose there were a second continuous solution. The difference \(w\) of the two vanishes on the disc and far away, and has no normal derivative on the mask. Extended evenly to \(z<0\), it is harmonic throughout space outside the disc. The maximum principle then gives \(w=0\), so (4) is the solution.

### Local flux and total uptake

The derivative of (2) follows from \(\partial_s f(z+is)=if'(z+is)\):

\[
\partial_z u=\frac{c}{i\pi}\left[f(z+iR)-f(z-iR)\right]=\frac{2c}{\pi}\,\mathrm{Im}\,f(z+iR). \tag{5}
\]

On the mask, \(\rho>R\), \(f\) becomes real as \(z\to0^+\) and the flux vanishes. On the disc \(f\to-i/\sqrt{R^2-\rho^2}\). The flux density towards the surface is \(J=D\,\partial_z n=-D\,\partial_z u\), so

\[
J(\rho)=\frac{2Dc}{\pi\sqrt{R^2-\rho^2}}. \tag{6}
\]

It diverges at the rim, but its integral is finite:

\[
Q=\int_0^R2\pi\rho J\,d\rho=4Dc\left[-\sqrt{R^2-\rho^2}\right]_0^R=4DcR. \tag{7}
\]

The far field gives the same total. For \(r\gg R\), (2) becomes \(u\simeq2Rc/(\pi r)\). The inward flux density is \(2DRc/(\pi r^2)\), and multiplication by the hemisphere area \(2\pi r^2\) returns \(4DcR\).

Division by the disc area gives the mean growth rate

\[
v=\frac{\Omega Q}{\pi R^2}=\frac{4\Omega Dc}{\pi R}. \tag{8}
\]

Uptake grows as \(R\) while area grows as \(R^2\). At fixed \(D\), \(c\) and \(\Omega\), doubling the radius therefore halves the mean rate. The deposit is not uniform. By (6) the centre grows at half the mean rate, and by the integral in (7) a fraction \(\sqrt{1-\rho^2/R^2}\) of the material lands outside radius \(\rho\). The outer tenth of the radius receives 44% of it.

### Finite surface kinetics

Equation (8) grows without limit as \(R\to0\), which no real surface can follow. Let the surface capture molecules at the rate \(J=kn\), with \(k\) a rate constant. A point sink of unit strength on an inert wall produces the depletion \(1/(2\pi Dr)\), since its flux through a hemisphere is then one. Adding such sinks over the disc gives

\[
\frac{J(\mathbf r)}{k}+\int\frac{J(\mathbf r')\,dA'}{2\pi D|\mathbf r-\mathbf r'|}=c. \tag{9}
\]

Two-sided bounds on \(Q\) follow from a minimum principle. For any flux shape \(j\) with \(\int j\,dA=1\), define

\[
W[j]=\iint\frac{j\,j'\,dA\,dA'}{2\pi D|\mathbf r-\mathbf r'|}+\frac1k\int j^2dA. \tag{10}
\]

For the true shape \(j=J/Q\), (9) divided by \(Q\), multiplied by \(j\) and integrated gives \(W=c/Q\). Change \(j\) by \(h\), with \(\int h\,dA=0\). The linear change of \(W\) is \(2(c/Q)\int h\,dA=0\). The quadratic change is positive, because its first part has the form of an electrostatic energy, which is an integral of a squared field. So \(c/Q\) is the minimum of \(W\).

The minimum of a sum is at least the sum of the separate minima. The first term alone is the case \(k\to\infty\), with minimum \(1/(4DR)\) by (7). The second has minimum \(1/(\pi R^2k)\), by the Cauchy–Schwarz inequality.

An upper bound comes from the uniform trial shape \(j=1/(\pi R^2)\). It needs the double integral of \(1/|\mathbf r-\mathbf r'|\) over the disc. Build the disc from rings. At the edge of a disc of radius \(a\), polar coordinates about the edge point give \(\int dA'/|\mathbf r-\mathbf r'|=\int_{-\pi/2}^{\pi/2}2a\cos\phi\,d\phi=4a\). Counting each pair twice, the double integral is \(2\int_0^R4a\,(2\pi a)\,da=16\pi R^3/3\). Therefore

\[
\frac{1}{4DR}+\frac{1}{\pi R^2k}\ \le\ \frac cQ\ \le\ \frac{8}{3\pi^2DR}+\frac{1}{\pi R^2k}. \tag{11}
\]

The left side is a diffusion resistance in series with a surface resistance. The two are equal at the crossover radius

\[
R_c=\frac{4D}{\pi k}. \tag{12}
\]

For \(R\ll R_c\) both bounds give \(Q\to\pi R^2kc\), and the growth rate tends to the plateau \(\Omega kc\), independent of radius. The \(1/R\) law belongs to the opposite limit, \(R\gg R_c\).

### Finite supply height

Now let the concentration be held at \(c\) on a plane at height \(\delta\gg R\), with perfect capture at the disc. Seen from afar, the disc is a point sink of strength \(Q\). Image sinks of strength \((-1)^mQ\) at \(z=2m\delta\), for every nonzero integer \(m\), preserve both outer conditions. The set is symmetric about \(z=0\), so the mask passes no flux. The members \(m\) and \(1-m\) cancel on \(z=\delta\), so \(u=0\) there. At the disc the images contribute

\[
2\sum_{m=1}^{\infty}\frac{(-1)^mQ}{2\pi D(2m\delta)}=-\frac{Q\ln2}{2\pi D\delta}.
\]

The disc's own field must make up this deficit to keep \(u=c\), so \(Q=4DR\,[c+Q\ln2/(2\pi D\delta)]\). Solving for \(Q\),

\[
Q\simeq\frac{4DcR}{1-(2\ln2/\pi)R/\delta}. \tag{13}
\]

A nearby supply plane raises the uptake. A neighbouring opening lowers it: by the far field, an equal disc at distance \(L\gg R\) removes about a fraction \(2R/(\pi L)\) of the local supply. At \(L=10R\) this is 6% if \(\delta\gg L\); a supply plane at \(\delta=25R\) screens the neighbour and reduces the loss to about 4.5%. In an array these depletions add, so (8) can fail even when each pair is well separated.

### A numerical case

Consider GaAs grown from trimethylgallium in hydrogen at 760 Torr and 900 K, with arsenic in excess, so that each captured gallium precursor adds one GaAs unit. Rough typical values are a precursor pressure of 0.003 Torr at the mask, \(D=2.5\) cm²/s, \(D/k=20\) µm and \(\delta=5\) mm. The radius is 200 µm. The cubic cell holds four GaAs units, and its edge is taken as 0.565 nm, so \(\Omega=(0.565\ \text{nm})^3/4=0.0451\ \text{nm}^3\). The ideal-gas law gives \(c=p/(k_BT)=3.22\times10^{13}\ \text{cm}^{-3}\). From (7), with \(R=0.020\) cm,

\[
Q=4(2.5)(3.22\times10^{13})(0.020)=6.4\times10^{12}\ \text{molecules/s}.
\]

Dividing \(\Omega Q\) by \(\pi R^2\) gives an ideal mean rate of 2.31 nm/s, or 8.3 µm/h. By (6), the ideal central rate is half of this.

For finite \(k\), (9) was solved numerically with a constant flux on each of 240 concentric rings and the equation imposed at each ring's middle radius. The table holds \(D\), \(k\) and \(c\) fixed. The exponent is \(d\ln v/d\ln R\), taken between radii a factor 1.1 above and below the one listed.

| \(R\) (µm) | Ideal \(v\) (nm/s) | Finite-\(k\) \(v\) (nm/s) | Exponent |
|---:|---:|---:|---:|
| 10 | 46.2 | 12.8 | −0.30 |
| 50 | 9.24 | 5.89 | −0.67 |
| 100 | 4.62 | 3.54 | −0.79 |
| 200 | 2.31 | 1.98 | −0.88 |
| 400 | 1.155 | 1.06 | −0.93 |

The crossover radius is \(R_c=4(20\ \text{µm})/\pi=25\) µm, and the plateau is 18 nm/s. The series form in (11) explains the slow approach to \(-1\). It gives \(v\approx\Omega kc/(1+R/R_c)\), whose exponent is \(-R/(R+R_c)\). At 200 µm this is −0.89, close to the computed −0.88. The series form is only the upper bound on \(v\), and the true approach is slower still: the ideal shape (6) makes \(\int j^2dA\) diverge logarithmically at the rim, so the two minima in (10) cannot be reached together. At 400 µm the rate falls 8% short of the ideal value, against 6% from the series form. A power law fitted over a modest range of radii would thus show an exponent weaker than −1 although nothing but diffusion and first-order capture is present.

At 200 µm the finite-\(k\) uptake is 86% of the ideal value, between the bounds of 83% and 89% from (11). The profile is also flatter: the centre grows at 0.62 of the mean rate instead of 0.50. Because \(J=kn\le kc\), the rim flux can no longer diverge.

### What real growth changes

For these numbers, surface kinetics is the largest of the effects sized here, lowering the rate by 14% of its ideal value. The supply height adds 1.8% by (13), which assumes perfect capture; with the finite \(k\) used here the gain is about 1.5%. Gas flow can bring the supply closer. If the speed rises linearly to 10 cm/s at 5 mm, diffusion over a height \(\ell\) takes as long as flow over the same length when \(\ell=\sqrt{D\delta/(10\ \text{cm/s})}=3.5\) mm. At that distance the far field gives a depletion of only \(2R/(\pi\ell)\), or 3.6% of \(c\). This suggests that flow changes the uptake by a few per cent at most, though the flow problem is not solved here. If the gas cools to 400 K at 5 mm, its temperature falls by 20 K over a height \(R\), about 2% of 900 K; the resulting changes in ordinary diffusion should be of that order. The same gradient also drives the heavy precursor away from the hot surface by thermal diffusion, which is not modelled here; \(c\) is the value at the mask, and it can lie well below the value implied by the supplied gas composition. A heavy precursor molecule largely keeps its direction through many collisions with the light hydrogen molecules. The distance over which it does so, estimated as \(3D\) divided by its mean thermal speed, is 1.8 µm, much longer than its mean free path between collisions. That is 1% of \(R\) here, but 18% of the smallest radius in the table, where the continuum result is only a guide.

The steady, flat geometry is a good start. The diffusion time \(R^2/D\) is 0.16 ms, whereas growing a mean thickness of \(0.01R\) takes about 870 s at the ideal rate. Later the raised rim and crystal facets alter the shape.

The example is favourable to the \(1/R\) law in two respects. Its opening is wide: one of only a few micrometres would lie on the kinetic side of \(R_c\). Its total pressure is high: \(D\) varies inversely with total pressure, so at fixed \(k\) a lower pressure raises \(R_c\). At 76 Torr, with \(k\), \(c\) and \(R=200\) µm held fixed, \(D/k\) becomes 200 µm, and (11) places the uptake between 42% and 44% of \(4DcR\). The mask must also be inert and extend far beyond the opening. Precursor that migrates along it to the rim adds material, while nucleation on it removes supply; neither is included here. Equation (8) can therefore guide the choice of radius for a wide, isolated opening with \(R_c\ll R\ll\delta\), precursor motion that loses its direction over a distance much shorter than \(R\), and a mask that neither captures nor conveys precursor.
